# Negative-U centres at the pinned Fermi level and missing spin resonance

## The exercise

A defect centre in a chalcogenide glass can hold zero, one or two electrons in a localized orbital. The three charge states are called $D^+$, $D^0$ and $D^-$; the centre with one electron is neutral. The orbital has energy $\varepsilon_0$, and two electrons in it repel with energy $U_C>0$. The electrons also pull on the surrounding lattice, described by one dimensionless coordinate $q$. With $n$ electrons present, the energy at fixed $q$ is

$$E_n(q)=n\varepsilon_0+U_C\,\delta_{n,2}+Wq^2-2Wnq ,\qquad W>0 .$$

The centres are independent of one another, exchange electrons freely, and are the only charges that matter for neutrality.

1. Find the relaxed energies of the three charge states and the condition under which the effective interaction $U$ is negative.
2. For $U=-|U|$, find the Fermi level $\mu$ fixed by neutrality.
3. Find the fraction $f_1(T)$ of centres that hold one electron, with its low- and high-temperature limits.
4. Find the temperature dependence of the paramagnetic response.
5. Evaluate the density of unpaired spins for these rough values, in the regime of melt-quenched As$_2$Se$_3$: $U_C=0.5$ eV, $W=0.6$ eV, density of centres $N=10^{18}$ cm$^{-3}$, glass transition at 450 K. Take $10^{15}$ spins per cm$^3$ as a rough detection limit for a broad resonance line at low temperature. Explain why such a glass can be full of defects and yet show no equilibrium spin resonance in the dark. State when the explanation fails.

## Hints

**Hint 1.** Complete the square in $q$. Compare the energy of two $D^0$ centres with that of one $D^+$ and one $D^-$.

**Hint 2.** Use the grand canonical ensemble. Count the spin states of each charge state, and ask whether the lattice vibration favours any of them.

**Hint 3.** Neutrality is a statement about two of the three statistical weights. Use it before computing the third.

**Hint 4.** In a magnetic field $B$, one of the three weights changes. Differentiate the logarithm of the partition function.

**Hint 5.** Resonance counts unpaired spins, not defects. Ask also what happens if electrons stop moving between centres while the glass cools.

## Full solution

### 1. How a repulsion becomes an attraction

Since $W(q-n)^2=Wq^2-2Wnq+Wn^2$, the energy can be written

$$E_n(q)=n\varepsilon_0+U_C\,\delta_{n,2}-Wn^2+W(q-n)^2 .$$

The last term vanishes at $q=n$, so the relaxed energies are

$$E_0=0,\qquad E_1=\varepsilon_0-W,\qquad E_2=2\varepsilon_0+U_C-4W .$$

Define $\varepsilon=E_1=\varepsilon_0-W$. Then $2\varepsilon_0=2\varepsilon+2W$, and

$$E_2=2\varepsilon+U,\qquad U=U_C-2W .$$

The relaxation energy grows as $n^2$: two electrons on one site gain $4W$, while two electrons on separate sites gain $2W$ in total. The difference, $2W$, competes with the repulsion, and $U<0$ when $2W>U_C$. The reaction

$$2D^0\rightarrow D^++D^-$$

changes the energy by $E_0+E_2-2E_1=U$, so it releases $|U|$. For the values given, $U=0.5-2(0.6)=-0.7$ eV.

The vibration about the relaxed position must also be counted. Classically it contributes

$$\int_{-\infty}^{\infty}dq\,e^{-W(q-n)^2/kT}=\sqrt{\frac{\pi kT}{W}} ,$$

which does not depend on $n$. The kinetic energy gives a factor that is also independent of $n$. In quantum mechanics the oscillator is displaced by $n$, but a displacement leaves the momentum operator and the level spacing unchanged, so the vibrational partition function is again the same for all three states. A common factor cancels from every occupation probability. This relies on the stiffness being equal in the three charge states, a restriction relaxed in section 5.

### 2. The Fermi level

The statistical weight of a charge state is its number of spin states times $e^{-(E_n-\mu n)/kT}$. The empty orbital has one spin state. The doubly occupied orbital also has one, because its two electrons must have opposite spins. The singly occupied orbital has two. Hence

$$w_0=1,\qquad w_1=2e^{(\mu-\varepsilon)/kT},\qquad w_2=e^{(2\mu-2\varepsilon+|U|)/kT}.$$

With no other charge present, neutrality demands as many $D^-$ as $D^+$, so $w_2=w_0$. The exponent of $w_2$ must vanish:

$$2\mu-2\varepsilon+|U|=0\quad\Longrightarrow\quad \mu=\varepsilon-\frac{|U|}{2}.$$

The first electron enters at the transition level $E_1-E_0=\varepsilon$ and the second at $E_2-E_1=\varepsilon-|U|$. The second level lies below the first, and $\mu$ is halfway between them. This position does not depend on temperature in the present model.

The inverted order of levels means that $D^0$ is never the state of lowest $E_n-\mu n$, wherever $\mu$ lies. The average of this quantity over $D^+$ and $D^-$ is

$$\tfrac12\left[0+2(\varepsilon-\mu)-|U|\right]=(\varepsilon-\mu)-\tfrac12|U| ,$$

whereas for $D^0$ it is $\varepsilon-\mu$. The neutral state thus lies $|U|/2$ above the average of the other two, and at least that far above the lower of them.

### 3. The singly occupied fraction

At the midpoint $\mu-\varepsilon=-|U|/2$. With the abbreviation

$$s=e^{-|U|/2kT},$$

the weights are $w_0=1$, $w_1=2s$, $w_2=1$. Therefore

$$f_1=\frac{2s}{1+2s+1}=\frac{s}{1+s}=\frac{1}{1+e^{|U|/2kT}} .$$

The factor 2 from spin cancels against the factor 2 from having two spinless states of equal weight. The result looks like a Fermi function, but it describes a choice among four states of a centre, not the filling of a one-electron level.

**Low temperature.** For $kT\ll|U|$, $f_1\simeq e^{-|U|/2kT}$. The activation energy is half of $|U|$ because breaking up one $D^+D^-$ pair costs $|U|$ and yields two neutral centres. The law of mass action shows the same thing. Writing $f_+$ and $f_-$ for the fractions of $D^+$ and $D^-$,

$$\frac{f_1^2}{f_+f_-}=\frac{w_1^2}{w_0w_2}=4e^{-|U|/kT}.$$

With $f_+=f_-\simeq\tfrac12$ this gives $f_1^2\simeq e^{-|U|/kT}$, and the square root halves the exponent.

**High temperature.** Put $x=|U|/2kT$. For small $x$, $1/(1+e^x)\simeq\tfrac12-x/4$, so

$$f_1\simeq\frac12-\frac{|U|}{8kT}.$$

The limit $\tfrac12$ says that two of four equally likely states carry a spin. It is a formal limit, since the glass would melt long before.

**Positive $U$.** The derivation of the weights did not use the sign of $U$. For a centre with $U>0$ at its own midpoint, $f_1=1/(1+e^{-U/2kT})$, which tends to 1 on cooling. Nearly every such centre carries a spin.

### 4. The magnetic response

In a field $B$ the two spin states of $D^0$ shift by $\mp b$, with $b=g\mu_BB/2$, where $g$ is the g-factor and $\mu_B$ the Bohr magneton. The factor 2 in $w_1$ becomes $e^{b/kT}+e^{-b/kT}=2\cosh(b/kT)$, and the partition function at the midpoint is

$$Z=2+2s\cosh(b/kT).$$

The mean moment along the field is

$$m=kT\frac{\partial\ln Z}{\partial B}
=\frac{g\mu_B}{2}\,\frac{s\sinh(b/kT)}{1+s\cosh(b/kT)} .$$

For $b\ll kT$, $\sinh(b/kT)\simeq b/kT$ and $\cosh(b/kT)\simeq1$, so

$$\frac{m}{B}=\left(\frac{g\mu_B}{2}\right)^2\frac{f_1}{kT}.$$

The resonance signal follows the same factor: absorption is proportional to the population difference between the two spin states, which is $f_1\tanh(b/kT)\simeq f_1b/kT$.

For $U>0$, $f_1\simeq1$ and the response grows as $1/T$ on cooling, the Curie law. For $U<0$ the exponential fall of $f_1$ opposes the $1/T$. To find the maximum of $f_1/T$, use $\ln f_1=-\ln(1+e^x)$ and $dx/dT=-x/T$:

$$\frac{d\ln f_1}{dT}=\frac{x}{T}\,\frac{e^x}{1+e^x}=\frac{x}{T}\,\frac{1}{1+e^{-x}} .$$

Setting this equal to $1/T$ gives $x=1+e^{-x}$, whose solution is $x=1.2785$ (labelled y in the check's output). For $|U|=0.7$ eV the maximum falls at $T=|U|/(2kx)\simeq3180$ K, far above the range in which the glass exists. Throughout that range the equilibrium signal weakens on cooling, opposite to the Curie law.

### 5. Numbers and explanation

At 300 K, $kT=0.02585$ eV and

$$\frac{|U|}{2kT}=\frac{0.35}{0.02585}=13.54,\qquad f_1\simeq e^{-13.54}=1.32\times10^{-6}.$$

A direct integration over $q$ with the bare values $U_C$ and $W$, with $\mu$ solved from neutrality, gives the same fraction, $1.319\times10^{-6}$. Multiplying by $N$ gives $1.3\times10^{12}$ spins per cm$^3$. At other temperatures:

| $T$ (K) | $f_1$ | $D^0$ density (cm$^{-3}$) |
|---|---|---|
| 77 | $1.2\times10^{-23}$ | $1.2\times10^{-5}$ |
| 200 | $1.5\times10^{-9}$ | $1.5\times10^{9}$ |
| 300 | $1.3\times10^{-6}$ | $1.3\times10^{12}$ |
| 400 | $3.9\times10^{-5}$ | $3.9\times10^{13}$ |
| 450 | $1.2\times10^{-4}$ | $1.2\times10^{14}$ |

At 300 K the density is about 760 times below the assumed limit. This factor understates the margin, because that limit refers to low temperature: the population difference per spin falls as $1/T$, so at fixed linewidth and spectrometer sensitivity more spins are needed at 300 K. Cooling the sample, which would strengthen the signal of a fixed number of spins, here removes the spins. The same density of centres with $U=+0.7$ eV would give practically $10^{18}$ spins per cm$^3$, a thousand times the limit.

This is the explanation sought. The defects are present, but in equilibrium nearly all are $D^+$ or $D^-$, with every electron of the orbital paired. They have charge and no spin. They remain electrically active, since they hold the Fermi level, and magnetically silent. "No resonance" means a signal below detection, not a strict zero.

Light can make the centres visible. If a $D^+$ captures a photoexcited electron, or a $D^-$ a hole, a $D^0$ results. At low temperature these neutral centres can survive for as long as the electrons cannot move between them. Converting a fraction $10^{15}/10^{18}=10^{-3}$ of the centres is enough to reach the limit. A photo-induced signal is therefore compatible with silence in the dark.

**How large must $|U|$ be?** Let $n_{\rm lim}$ be the detection limit. Setting $Nf_1=n_{\rm lim}$ gives $1+e^{|U|/2kT}=N/n_{\rm lim}$, hence

$$|U|_{\min}=2kT\ln\!\left(\frac{N}{n_{\rm lim}}-1\right).$$

For equilibrium at 300 K this is 0.36 eV if the low-temperature limit is applied unchanged; allowing for the weaker signal per spin at 300 K would lower it. If the populations correspond to 450 K it is 0.54 eV. A negative sign of $U$ is thus not sufficient; its size matters.

**Frozen populations.** The table assumes that electrons redistribute as fast as the sample cools. Suppose instead that exchange stops at the glass transition. Then $1.2\times10^{14}$ neutral centres per cm$^3$ are trapped, and their signal does grow as $1/T$ on further cooling. They lie a factor of 8 below the limit, a much smaller margin than the equilibrium value at 300 K suggests. Exchange that stopped at a higher temperature would trap more.

**Unequal stiffness.** If the vibration of $D^0$ is softer than that of $D^\pm$, its classical partition function $kT/\hbar\omega$ is larger by the frequency ratio $r=\omega_\pm/\omega_0$. Then $w_1=2rs$ and

$$f_1=\frac{rs}{1+rs}.$$

For $r=2$, $f_1$ at 300 K doubles to $2.6\times10^{-6}$. Several softened modes would multiply their ratios.

**Other corrections.** At a separation of $N^{-1/3}=10$ nm and a relative permittivity of 10, the Coulomb energy of two charged centres is 14 meV, small beside $|U|/2=350$ meV. Closer pairs interact more strongly: for randomly placed centres the mean distance to the nearest neighbour is 5.5 nm, where the energy is 26 meV. For a $D^+D^-$ pair this attraction adds to the cost of making two $D^0$, and so lowers the number of spins. The size of this effect depends on the ratio of the Coulomb energy to $kT$: for a single pair 10 nm apart that exchanges electrons with a reservoir at the midpoint, $f_1$ falls by 14% at 300 K and by more than a factor of 4 at 77 K. Among randomly placed centres, where many charged neighbours act together and some are closer, the reduction at 300 K is larger, roughly 40%. In a field of 0.34 T with $g=2$, $b=20$ µeV, which changes $f_1$ at 300 K by 3 parts in $10^7$. With $10^{20}$ band states per cm$^3$ at 0.9 eV from $\mu$, there are about $8\times10^9$ band carriers per cm$^3$ at 450 K, negligible beside the $D^0$ density in both the charge balance and the spin count.

**The real glass.** The values of $|U|$ and $N$ are rough ones for As$_2$Se$_3$, with $N$ on the generous side; $|U|$ is inferred through models rather than read directly from one measurement. A real centre changes its bonding as well as its bond lengths when its charge changes, so a single linear coordinate is a caricature. In equilibrium, the statistics need the three relaxed energies and the entropies, whatever the path between them. Assumptions that may fail in a real glass include a single value of $U$, equal stiffness and unhindered exchange. With freezing at 450 K, a spread of 0.1 eV in $U$ (Variation 2) and $r=2$ together can raise the trapped density from $1.2\times10^{14}$ to at most $5.5\times10^{14}$ cm$^{-3}$ if the vibrations are classical. This upper value, reached if every centre sits at its own midpoint, is still below the limit, but by less than a factor of 2. If only $U_C$ varies and all centres share one $\varepsilon$, the spread adds nothing and the density is $2.4\times10^{14}$ cm$^{-3}$. The argument is therefore not a law for every chalcogenide glass. Centres with $U>0$, or spins trapped during preparation, give a dark signal, and some germanium-based chalcogenide glasses do show one.

## Variation 1: extra charge and the strength of pinning

*Impurities add $c$ electrons per centre, with $|c|<1$. How far does the Fermi level move, and does the number of spins rise?*

Write $\mu=\varepsilon-|U|/2+\delta$ and $y=\delta/kT$. The weights become $1$, $2se^{y}$ and $e^{2y}$. Dividing all three by $e^y$ leaves the probabilities unchanged and gives $e^{-y}$, $2s$, $e^y$, with sum $2\cosh y+2s$. Hence

$$f_1=\frac{s}{\cosh y+s},\qquad c=\frac{e^y-e^{-y}}{2\cosh y+2s}=\frac{\sinh y}{\cosh y+s}.$$

Since $\cosh y\ge1$, the spin fraction is largest at $\delta=0$. The midpoint is the least favourable place for hiding spins, so their absence does not depend on fine tuning. At $\delta=0.1$ eV and 300 K, $f_1$ falls from $1.3\times10^{-6}$ to $5.5\times10^{-8}$.

For $s\ll1$ the charge condition reduces to $c=\tanh y$, so

$$\delta\simeq kT\,\mathrm{artanh}\,c .$$

With $c=0.1$ at 300 K, $\delta=2.6$ meV. Added electrons enter in pairs, turning $D^+$ into $D^-$ at almost no cost in $E_n-\mu n$. Pinning weakens as $|c|\to1$, when one charged species runs out and $\mathrm{artanh}\,c$ diverges. These results hold for identical centres. If $U_C$ has a Gaussian spread of 0.1 eV and all centres share one $\varepsilon$ and one $\mu$ (Variation 2), $c=0.1$ at 300 K moves $\mu$ by about 7 meV and raises the mean spin fraction by about 18%, while $c=-0.1$ lowers it by about 16%.

For $U>0$, measure $\delta$ from that centre's own midpoint, $\mu=\varepsilon+U/2+\delta$, and replace $s$ by $S=e^{U/2kT}\gg1$. When $cS\gg1$, $y$ is large and $\sinh y\simeq\cosh y\simeq e^y/2$. The condition $\sinh y=c(\cosh y+S)$ becomes $\tfrac12(1-c)e^y=cS$, so

$$\delta\simeq\frac U2+kT\ln\frac{2c}{1-c}.$$

For $U=0.7$ eV and $c=0.1$ this is $0.350+0.02585\ln(0.222)=0.311$ eV. The same added charge moves the Fermi level 120 times as far.

## Variation 2: a spread of interaction energies

*In a disordered solid $|U|$ varies from centre to centre. Let $U=-v$, where $v$ has a Gaussian distribution of mean $v_0=0.7$ eV and standard deviation $\sigma=0.1$ eV. Find the mean spin fraction, with each centre kept at its own midpoint.*

By Variation 1, the midpoint condition gives the largest spin fraction for each value of $U$. While the centres that matter have $v\gg kT$, $f_1\simeq e^{-v/2kT}$. The average needs the exponent

$$-\frac{(v-v_0)^2}{2\sigma^2}-\frac{v}{2kT}
=-\frac{(v-v_*)^2}{2\sigma^2}-\frac{v_0}{2kT}+\frac{\sigma^2}{8(kT)^2},
\qquad v_*=v_0-\frac{\sigma^2}{2kT}.$$

To check the square, set $a=\sigma^2/2kT$, so that $v-v_*=(v-v_0)+a$. Expanding $-(v-v_*)^2/2\sigma^2$ produces the cross term $-(v-v_0)/2kT$ and the constant $-a^2/2\sigma^2=-\sigma^2/8(kT)^2$, which the last term cancels. The remaining Gaussian integral equals its normalization, and

$$\langle f_1\rangle\simeq e^{-v_0/2kT}\,e^{\sigma^2/8(kT)^2}.$$

At 300 K the second factor is $e^{1.87}=6.5$, and the density of spins rises from $1.3\times10^{12}$ to $8.6\times10^{12}$ cm$^{-3}$. The centres that dominate have $v$ near $v_*=0.7-0.193=0.51$ eV, still much larger than $kT$, so the approximation is sound.

At 77 K, $\sigma^2/2kT=0.75$ eV exceeds $v_0$. The dominant $v_*$ would be negative, where $f_1$ saturates near 1 instead of following the exponential, and the formula fails. Averaging the full $f_1$ numerically gives $8\times10^6$ cm$^{-3}$. That is vastly more than the $1.2\times10^{-5}$ cm$^{-3}$ of identical centres, yet eight orders of magnitude below the limit. With every centre at its own midpoint, the residual signal at low temperature is set by the rare centres in the tail of the distribution, so its size depends on the assumed Gaussian shape far from the mean.

These averages are upper bounds, because real centres share one Fermi level and cannot in general all sit at their own midpoints. Suppose that only $U_C$ varies, so that $\varepsilon$ is the same for all. For $kT\ll v_0$ the symmetry of the distribution gives $\mu\simeq\varepsilon-v_0/2$, and

$$f_1\simeq\frac{2e^{-v_0/2kT}}{1+e^{(v-v_0)/kT}} .$$

Centres at equal distances above and below $v_0$ average to $e^{-v_0/2kT}$, the value without any spread. The gain found above therefore requires $\varepsilon$ to vary as well, so that centres with small $v$ can lie near their own midpoints. Keeping every centre exactly there needs $\varepsilon=\mu+v/2$, which falls as $v$ falls. Variation of $\varepsilon$ is necessary but not sufficient: a Gaussian spread of 0.02 to 0.1 eV in $\varepsilon$, independent of $U_C$, gives a gain of only 1.07 to 1.27 at 300 K and a slight to moderate loss at 450 K. A spread in $W$ alone does the opposite: since $\varepsilon=\varepsilon_0-W$ and $v=2W-U_C$, $\varepsilon$ rises as $v$ falls, and the mean spin fraction drops below its value without any spread.

## Computed results

```
|U| = 0.70 eV; U_C = 0.50 eV; W = 0.60 eV
density of centres N = 1.0e+18 cm^-3
glass transition = 450 K
detection limit = 1.0e+15 cm^-3
T (K) | kT (eV) | |U|/2kT | f1 | D0 (cm^-3) | f1 for U=+0.7 eV
77 | 0.00664 | 52.748 | 1.236e-23 | 1.236e-05 | 1.0000000
200 | 0.01723 | 20.308 | 1.515e-09 | 1.515e+09 | 1.0000000
300 | 0.02585 | 13.539 | 1.319e-06 | 1.319e+12 | 0.9999987
400 | 0.03447 | 10.154 | 3.892e-05 | 3.892e+13 | 0.9999611
450 | 0.03878 | 9.026 | 1.203e-04 | 1.203e+14 | 0.9998797
limit / D0 density at 300 K = 758
limit / D0 density at glass transition = 8.32
f1 at 300 K, lattice quadrature = 1.3190e-06
half pair-breaking cost, quantized lattice = 0.35000 eV
f1 at 1500 K: canonical count 0.06252, formula 0.06252
activation energy of f1 near 300 K = 0.35000 eV
susceptibility peak: y = 1.2785, T = 3177 K
smallest |U| below limit at 300 K = 0.357 eV
smallest |U| below limit at glass transition = 0.536 eV
fraction light must convert to reach limit = 1.0e-03
Fermi shift, 0.1 electron added per centre, 300 K: U<0 2.59 meV, U>0 311.1 meV
f1 at 300 K, 0.1 eV off midpoint = 5.510e-08
spread of U = 0.10 eV: f1 gain at 300 K = 6.49
D0 with spread at 300 K = 8.56e+12 cm^-3
D0 with spread at 77 K = 7.96e+06 cm^-3
D0 with spread at glass transition = 2.76e+14 cm^-3
frequency ratio r = 2.0: f1 at 300 K = 2.638e-06
D0 frozen at glass transition, spread and r = 5.51e+14 cm^-3
mean spacing = 10.0 nm; relative permittivity = 10; Coulomb energy = 14.4 meV
Zeeman energy g=2, 0.34 T = 19.7 ueV; relative change of f1 at 300 K = 2.9e-07
band states = 1e+20 cm^-3, edge 0.9 eV from mu: carriers at 450 K = 8.3e+09 cm^-3
```
